\section*{Finite-Volume Poisson Solver Across an Oxide–Silicon Interface on Nonuniform Meshes}

\section{Definitions and conventions}

A gate oxide occupies $-t<x<0$ and p-type silicon occupies $0<x<L$. The permittivity is $\varepsilon_{\rm ox}$ in the first layer and $\varepsilon_{\rm si}$ in the second. The potential $\phi$ is zero in the neutral bulk, and the gate potential $V$ is measured from flat band of the structure without interface charge. The field and displacement are
\begin{equation}
E=-\phi',\qquad D=\varepsilon E,\qquad D'=\rho ,
\end{equation}
both positive when they point into the silicon. A sheet charge $\sigma$ per area may sit at $x=0$.

The oxide contains no volume charge. In the silicon, with full ionization, equilibrium and Boltzmann carriers,
\begin{equation}
\rho(\phi)=q\left(p_0e^{-\phi/v}-n_0e^{\phi/v}-N_A\right),\qquad v=kT/q, \label{rho}
\end{equation}
where $q>0$, $p_0-n_0=N_A$ and $p_0n_0=n_i^2$, so that $\rho(0)=0$. The boundary values are $\phi(-t)=V$ and $\phi(L)=0$.

The mesh nodes are $x_i$, and node $k$ lies on the interface. For a given node, $h_-$ and $h_+$ are the spacings to its left and right, and subscripts $\pm$ mark the neighbouring nodes and the intervals leading to them.

\section{What the interface requires}

Integrating $D'=\rho$ over a box of vanishing width around $x=0$ leaves only the sheet charge:
\begin{equation}
D(0^+)-D(0^-)=\sigma . \label{jump}
\end{equation}
Displacement is therefore continuous when $\sigma=0$. The field is then discontinuous, with $E(0^-)/E(0^+)=\varepsilon_{\rm si}/\varepsilon_{\rm ox}$.

Replacing $(\varepsilon\phi')'$ by $\varepsilon\phi''$ drops the term $\varepsilon'\phi'$. To see its size, let $\varepsilon$ vary smoothly across a thin uncharged layer. There $D$ is constant and $\phi'=-D/\varepsilon$, so $\phi''=D\varepsilon'/\varepsilon^2$ and
\begin{align}
\int\varepsilon\phi''\,dx&=D\int\frac{\varepsilon'}{\varepsilon}\,dx
=D\ln\frac{\varepsilon_{\rm si}}{\varepsilon_{\rm ox}},\\
\int\varepsilon'\phi'\,dx&=-D\int\frac{\varepsilon'}{\varepsilon}\,dx
=-D\ln\frac{\varepsilon_{\rm si}}{\varepsilon_{\rm ox}} .
\end{align}
The two terms cancel. Neither vanishes as the layer becomes thin, so dropping one of them is not a small error.

\section{Finite-volume balance}

Let $w_i$ be the hat function that equals one at node $i$, falls linearly to zero at its neighbours, and vanishes beyond them. Multiply $D'=\rho$ by $w_i$ and integrate by parts. Away from the interface the boundary terms vanish, and since $w_i'=1/h_-$ on the left and $-1/h_+$ on the right,
\begin{equation}
\int D'w_i\,dx=-\int Dw_i'\,dx=\bar D_+-\bar D_- ,
\end{equation}
where $\bar D_\pm$ are the mean displacements over the two intervals. At the interface the two sides are integrated separately. This adds $D(0^-)-D(0^+)=-\sigma$. In all cases, therefore,
\begin{equation}
\bar D_+-\bar D_-=\int\rho w_i\,dx+\sigma\delta_{ik}. \label{exact}
\end{equation}
Because $\varepsilon$ is constant within an interval, the mean needs only the end potentials:
\begin{equation}
\bar D_+=-\frac{\varepsilon_+}{h_+}\int_{x_i}^{x_{i+1}}\phi'\,dx
=-\varepsilon_+\frac{\phi_{i+1}-\phi_i}{h_+}. \label{flux}
\end{equation}
Equations (\ref{exact}) and (\ref{flux}) hold for the true potential on any spacing.

The scheme makes one approximation, $\int\rho w_i\,dx\approx V_i\rho(\phi_i)$. Here $V_i$ is the length of silicon in the cell bounded by the midpoints: zero in the oxide, $h_+/2$ at the interface, and $(h_-+h_+)/2$ inside the silicon. The equation to solve at each interior node is
\begin{equation}
F_i=\varepsilon_+\frac{\phi_{i+1}-\phi_i}{h_+}
-\varepsilon_-\frac{\phi_i-\phi_{i-1}}{h_-}
+V_i\rho(\phi_i)+\sigma\delta_{ik}=0. \label{scheme}
\end{equation}

The flux in the first silicon interval is not yet the displacement at the interface, because charge lies between $x=0$ and the midpoint. Removing it gives $D(0^+)\approx\bar D_+-\rho_kh_+/2$, which by (\ref{scheme}) equals $\bar D_-+\sigma$. In the charge-free oxide $\bar D_-$ is $D(0^-)$ itself. The discrete balance thus reproduces (\ref{jump}).

That identity is built into the scheme. An independent measure takes the slope from the silicon potentials alone. With $a=x_{k+1}-x_k$, $b=x_{k+2}-x_{k+1}$ and divided differences $s_1,s_2$ over these intervals, the quadratic through the three nodes is
\begin{equation}
\phi_k+s_1(x-x_k)+\frac{s_2-s_1}{a+b}(x-x_k)(x-x_{k+1}).
\end{equation}
Its derivative at $x_k$ gives
\begin{equation}
D_{\rm si}=-\varepsilon_{\rm si}\left[s_1-\frac{a(s_2-s_1)}{a+b}\right]. \label{slope}
\end{equation}

\section{Why irregular spacing keeps second order}

Taylor expansion of the three-point curvature gives
\begin{equation}
\frac{2}{h_-+h_+}\left[\frac{\phi_+-\phi_i}{h_+}-\frac{\phi_i-\phi_-}{h_-}\right]
=\phi''+\frac{h_+-h_-}{3}\phi'''+O(h^2). \label{curv}
\end{equation}
Its local error is first order on an irregular mesh. The nodal potential is nevertheless second order, as follows.

Let $e_i$ be the computed minus the true potential. By the mean-value theorem the charge difference is $-\kappa_ie_i$ with $\kappa_i\ge0$, since $\rho$ decreases with $\phi$. Subtracting (\ref{exact}) from the discrete balance gives
\begin{equation}
\bar D_+[e]-\bar D_-[e]+V_i\kappa_ie_i=\tau_i,\quad
\tau_i=V_i\rho(\phi(x_i))-\int\rho w_i\,dx. \label{error}
\end{equation}
Write the left side as $Ae$, with $A$ symmetric. Let $g$ solve $Ag=u_j$, where $u_j$ is one at node $j$ and zero elsewhere, with $g=0$ at both ends.

First, $g\ge0$. At a negative minimum every term of the left side would be nonpositive, while the right side is nonnegative. All terms would have to vanish, the neighbours would share the same value, and repeating the argument would carry that negative value to the boundary, where $g=0$. The same argument shows that $A$ is invertible.

Second, the flux of $g$ is bounded. It starts nonpositive at the gate, ends nonnegative at the back contact, changes by $1-V_j\kappa_jg_j\le1$ at node $j$, and falls by $V_i\kappa_ig_i$ at every other node. It is thus nonpositive before node $j$ and nonnegative after it, and the values on the two sides of that node differ by at most one. It therefore stays between $-1$ and $1$, so $|g'|\le1/\varepsilon$ and $g\le t/\varepsilon_{\rm ox}+L/\varepsilon_{\rm si}$. Both bounds are independent of the mesh.

By symmetry $e_j=\sum_ig_i\tau_i$. With $g$ continued linearly between nodes, this sum is the trapezoidal rule for $\int\rho g\,dx$ minus the integral itself. On one interval that difference is $h^3(\rho g)''/12$ at some interior point, and $g''=0$ there. Hence
\begin{equation}
|e_j|\le\frac{h_{\max}^2L}{12}\left[\max|\rho''|\,\max g
+\frac{2\max|\rho'|}{\varepsilon_{\rm si}}\right],
\end{equation}
where $h_{\max}$ is the largest silicon spacing and primes on $\rho$ denote $x$ derivatives along the true solution. The bound requires a smooth $\rho$ in the silicon and an interface on a node. It does not require neighbouring spacings to become equal. The bound establishes the order, not the size of the error: it pairs the largest spacing, deep in the bulk, with the largest derivatives, at the surface, and on the finest mesh of the example below it is of order $10^3$ V while the actual error is below 1 $\mu$V.

\section{What the pointwise scheme solves}

The pointwise scheme sets $\varepsilon_i$ times the curvature quotient in (\ref{curv}) equal to $-\rho_i$. Inside the silicon, multiplication by $(h_-+h_+)/2$ turns this row into (\ref{scheme}). Inside the oxide both schemes state that the slope is constant. For $\sigma=0$ they differ in the interface row alone, which reads
\begin{equation}
\frac{\phi_+-\phi_k}{h_+}-\frac{\phi_k-\phi_-}{h_-}
=-\frac{\rho_k(h_-+h_+)}{2\varepsilon_k}. \label{bad}
\end{equation}
The right side vanishes on refinement, whichever permittivity is assigned to the node. The limit has continuous $E$, so
\begin{equation}
\frac{D(0^+)}{D(0^-)}=\frac{\varepsilon_{\rm si}}{\varepsilon_{\rm ox}} .
\end{equation}
The oxide permittivity no longer affects the potential. The silicon responds as if the oxide had permittivity $\varepsilon_{\rm si}$, or equivalently as if its thickness were $t\varepsilon_{\rm ox}/\varepsilon_{\rm si}$. The two schemes share a limit if the permittivities are equal.

The approach to this wrong limit is first order. For $\varepsilon_k=\varepsilon_{\rm si}$, multiply (\ref{bad}) by $\varepsilon_{\rm si}$ and compare it with the finite-volume row for a uniform permittivity $\varepsilon_{\rm si}$. The pointwise row contains an additional sheet charge $\rho_kh_-/2$. It is negative in inversion and lowers the surface potential.

The operator also fails when applied to the true potential. With equal spacings $h$ and $\sigma=0$, use $\phi(-h)=\phi_s+E_{\rm ox}h$ and $\phi(h)=\phi_s-E_sh-\rho_sh^2/(2\varepsilon_{\rm si})+O(h^3)$, where $s$ marks the silicon surface. Then
\begin{equation}
\varepsilon_{\rm si}\frac{\phi(h)-2\phi_s+\phi(-h)}{h^2}
=\frac{\varepsilon_{\rm si}(E_{\rm ox}-E_s)}{h}-\frac{\rho_s}{2}+O(h). \label{diverge}
\end{equation}
The first term diverges, whereas the charge density is finite.

\section{Newton algorithm}

Let $c_\pm=\varepsilon_\pm/h_\pm$. Differentiating (\ref{scheme}) gives the tridiagonal entries
\begin{equation}
J_{i,i\pm1}=c_\pm,\quad J_{ii}=-c_--c_++V_i\frac{d\rho}{d\phi},\quad
\frac{d\rho}{d\phi}=-\frac{q}{v}\left(p_0e^{-\phi/v}+n_0e^{\phi/v}\right).
\end{equation}
Thus $-J$ has the form of $A$ and is invertible. The difference of two discrete solutions would satisfy $Ae=0$, so the discrete solution is unique.

\begin{verbatim}
place a node at x = 0
for each interval: c = eps / h
for each interior node: V = silicon length in cell
phi = linear in oxide, parabola in depletion layer
phi[gate] = V_gate; phi[back] = 0
repeat up to 200 times:
    assemble F and tridiagonal J
    solve J * step = -F, with step = 0 at both ends
    s = 1
    if max|step| > 1 mV:
        while norm(F(phi + s*step)) > norm(F(phi))
              and s > 0.001:
            s = s / 2
    phi = phi + s * step
    if max|step| < 1e-9 V: return phi
report failure
\end{verbatim}

The Newton direction reduces the residual for a small enough step, because
\begin{equation}
\left.\frac{d}{ds}\frac{|F(\phi+s\,\delta)|^2}{2}\right|_{s=0}=F^TJ\delta=-|F|^2<0 .
\end{equation}
The floor on $s$ prevents endless halving, but it also means that convergence is not guaranteed for every starting potential. The iteration limit must therefore be reported as a failure.

Assembly, elimination and storage all scale linearly with the number of nodes. Each residual trial in the step search costs one more linear pass.

\section{Independent scalar solution}

For $L\to\infty$, multiply $\varepsilon_{\rm si}\phi''=-\rho$ by $\phi'$ and integrate from the surface into the bulk, where $\phi=\phi'=0$:
\begin{equation}
-\frac{\varepsilon_{\rm si}E_s^2}{2}=-\int_{\phi_s}^{0}\rho\,d\phi
=\int_0^{\phi_s}\rho\,d\phi .
\end{equation}
Inserting (\ref{rho}) and integrating each term gives
\begin{equation}
\frac{\varepsilon_{\rm si}E_s^2}{2q}=N_A\phi_s+p_0v(e^{-\phi_s/v}-1)
+n_0v(e^{\phi_s/v}-1). \label{first}
\end{equation}
The oxide field follows from (\ref{jump}) as $(\varepsilon_{\rm si}E_s-\sigma)/\varepsilon_{\rm ox}$, so
\begin{equation}
V=\phi_s+t\,\frac{\varepsilon_{\rm si}E_s-\sigma}{\varepsilon_{\rm ox}}. \label{gate}
\end{equation}
These two equations determine $\phi_s$ without a mesh. For $\sigma=0$, replacing $\varepsilon_{\rm ox}$ by $\varepsilon_{\rm si}$ in (\ref{gate}) predicts the pointwise limit.

\section{Worked example}

The example has 5 nm of oxide, $N_A=10^{17}$ cm$^{-3}$, $V=1.5$ V and $T=300$ K. Rough typical material values are relative permittivities 3.9 and 11.7 and $n_i=10^{10}$ cm$^{-3}$. The silicon is 400 nm deep. Its depletion width is about $\sqrt{2\varepsilon_{\rm si}\phi_s/(qN_A)}\approx111$ nm and its bulk screening length is about 13 nm, so the back contact lies in neutral material.

There are $N$ silicon and $N/10$ oxide intervals. With a parameter $r$ from 0 to 1, the nodes follow
\begin{equation}
x=L\frac{e^{6r}-1}{e^6-1},\qquad x=-t\frac{e^{1.5r}-1}{e^{1.5}-1}
\end{equation}
in silicon and oxide. Interior values of $r$ are shifted alternately by $\mp0.3$ of a uniform step. Neighbouring intervals then keep a ratio near four under refinement, apart from the end intervals and the gradual grading.

Equations (\ref{first}) and (\ref{gate}) give $\phi_s=0.958571$ V. As a check, $n_s=1.269\times10^{19}$ cm$^{-3}$ and $v=25.852$ mV make the right side of (\ref{first}), in units of $10^{17}$ V cm$^{-3}$,
\begin{equation}
0.959-0.026+3.281=4.214 .
\end{equation}
Multiplication by $2q/\varepsilon_{\rm si}$ and a square root give $E_s=0.361$ MV/cm. From the gate side, $(1.5-0.958571)/5=0.1083$ V/nm, or 1.083 MV/cm. The field ratio is three, and both sides have $D=0.374$ $\mu$C/cm$^2$.

The field-continuous problem gives $\phi_s=1.015270$ V instead. In the table, each error is relative to the scheme's own limit, and $D_{\rm si}$ comes from (\ref{slope}).

\begin{center}
\begin{tabular}{rrrrr}
$N$ & \multicolumn{2}{c}{finite volume} & \multicolumn{2}{c}{pointwise}\\
& error ($\mu$V) & $D_{\rm si}/D_{\rm ox}$ & error (mV) & $D_{\rm si}/D_{\rm ox}$\\
200 & $-24.5$ & 0.9998 & $-3.15$ & 2.811\\
800 & $-1.54$ & 1.0000 & $-0.81$ & 2.950\\
3200 & $-0.10$ & 1.0000 & $-0.21$ & 2.987
\end{tabular}
\end{center}

From $N=800$ to 3200 the errors fall by factors of 15.97 and 3.97, as expected for second and first order under fourfold refinement. The pointwise rows use $\varepsilon_k=\varepsilon_{\rm si}$. With $\varepsilon_k=\varepsilon_{\rm ox}$ on the finest mesh, a test confirmed that the surface potential also lies within 2 mV of the field-continuous limit. That limit is 57 mV from the correct solution, so refinement does not repair the pointwise scheme.

The additional charge in (\ref{bad}) accounts for the remaining departure from a ratio of three. On the finest mesh $3D_{\rm ox}=1.00473$ and $D_{\rm si}=1.00045$ $\mu$C/cm$^2$. Their difference is $2.7\times10^{10}$ elementary charges/cm$^2$. The computed pointwise surface density, $n_0e^{\phi_s/v}\approx1.13\times10^{20}$ cm$^{-3}$, times half the oxide spacing of 0.00472 nm gives the same value.

The electron sheet density is $1.25\times10^{12}$ cm$^{-2}$ for finite volumes and $5.15\times10^{12}$ cm$^{-2}$ for the pointwise scheme, at the same gate voltage. The ratio, 4.12, exceeds the permittivity ratio. Both values use Boltzmann carriers; the pointwise surface layer is degenerate, and Fermi--Dirac statistics would lower its sheet density by about 3\%. Dividing $D_{\rm si}$ by $q$ gives total silicon charges of $2.33\times10^{12}$ and $6.24\times10^{12}$ cm$^{-2}$. Subtracting the electrons leaves about $1.1\times10^{12}$ cm$^{-2}$ of depletion charge in both cases, so nearly all the false charge appears as electrons. The wrong solution behaves like a device with $5/3=1.67$ nm of oxide.

For the true potential, (\ref{diverge}) predicts tenfold growth when $h$ falls from 0.1 to 0.01 nm, apart from the finite term. The computed values are $4.73\times10^{20}$ and $4.67\times10^{21}$ elementary charges/cm$^3$, while $-\rho_s/q$ is $1.28\times10^{19}$ cm$^{-3}$. On a 0.7 nm silicon interval, the balance (\ref{exact}) reads $0.31959-0.37392=-0.05433$ $\mu$C/cm$^2$, which agrees with direct integration of the hat-weighted charge. The difference between the two face fluxes is the charge in the silicon, not a loss of continuity.

With $\sigma/q=5\times10^{11}$ cm$^{-2}$ and unchanged $V$, the finite-volume solution recovers a displacement jump of $5.00\times10^{11}$ elementary charges/cm$^2$. Its surface potential rises by 11.2 mV. The complete numerical output follows this text.

\section{Failure modes and physical limits}

\paragraph{Interface inside an interval.} If lengths $a$ of oxide and $b$ of silicon share an uncharged interval, constant $D$ gives a potential drop $D(a/\varepsilon_{\rm ox}+b/\varepsilon_{\rm si})$. The face permittivity is then
\begin{equation}
\varepsilon_{\rm face}=\frac{a+b}{a/\varepsilon_{\rm ox}+b/\varepsilon_{\rm si}},
\end{equation}
not the arithmetic mean. Charge in the silicon part needs a further correction. A node on the interface avoids both.

\paragraph{Resolution and arithmetic.} The silicon mesh must resolve the electron layer, whose mean classical depth here is 1.25 nm, and the depletion edge. Very small spacings amplify rounding in potential differences. In double precision, a relative rounding of $2\times10^{-16}$ at 1 V over 0.00131 nm is about $2\times10^{-13}$ V/nm, negligible beside the surface field of 0.036 V/nm. At 300 K the exponential overflows when a trial potential exceeds about 18 V in magnitude, so large trial steps must be rejected. The comparison in the step search is not enough for this: in the oxide $V_i=0$, and zero times infinity is not a number, which makes the comparison false and accepts the step. The charge should therefore be evaluated at silicon nodes only; otherwise a gate above 18 V on a thick oxide makes the residual undefined even at the true solution. A residual that is still not finite must be counted as an increase.

\paragraph{Relation to real devices.} The parameters lie in the regime of a bulk silicon MOS structure with a relatively thick oxide; scaled logic transistors have much smaller equivalent thicknesses. Among the neglected effects sized here for equilibrium, the largest at fixed $V$ is operation at 373 K, which raises the electron density by 24\%. This estimate holds the gap at 1.12 eV and ignores any change in flat-band voltage; thermal narrowing of the gap by about 20 meV would raise the figure to about 31\%. The ranking holds only for $V$ measured from flat band. At a fixed terminal voltage, with fixed gap, gate work function and electron affinity, the bulk Fermi level moves 45 meV towards the conduction band, $V$ falls by 45 mV, and the increase is only about 10\%, smaller than the effect of confinement. Confinement lowers the density by about 13\%. That figure computes subbands with effective masses of about 0.92 and 0.19 free-electron masses behind a hard wall in the fixed classical potential, finds the 38 meV rise of the Fermi level needed to hold the classical sheet density, and solves the gate equation again with the gap widened by that amount. It is not self-consistent; letting the potential respond to the displaced electrons gives a reduction of about 17\% with a hard wall and about 15\% when the wave functions penetrate a 3.1 eV oxide barrier. Fermi--Dirac statistics alone lower it by 0.7\%. For a level 45 meV above the valence band, degeneracy four and $N_V=2.7\times10^{19}$ cm$^{-3}$, incomplete ionization leaves 93\% of the bulk acceptors ionized (94\% for $N_V=3.1\times10^{19}$ cm$^{-3}$) and shifts the bulk level by 2 meV. The oxide field is 0.11 of a rough 10 MV/cm breakdown field. With a 3.1 eV barrier and an oxide mass of 0.5 free-electron masses, a WKB exponent of 60 gives direct-tunnelling leakage of order $10^{-20}$ A/cm$^2$; an oxide mass of 0.42 gives 55 and about $4\times10^{-18}$ A/cm$^2$. Direct tunnelling is negligible in either case, and trap-assisted leakage is not included. The band bending is 0.86 of the gap, so the bulk valence band does not reach the surface conduction band. Depletion in a semiconductor gate and charge trapped in interface states are not sized; either would change the relation between $V$ and $\phi_s$.

\section*{Computed results}
\begin{verbatim}
temperature 300 K; gate above flat band 1.50 V
oxide thickness 5.0 nm; silicon depth 400 nm
relative permittivity: oxide 3.9, silicon 11.7, ratio 3.000
acceptors 1.0e+17 cm^-3; intrinsic density 1.0e+10 cm^-3
thermal voltage 25.852 mV
finest mesh: 320 oxide and 3200 silicon intervals
spacing beside interface: oxide 0.00472 nm, silicon 0.00131 nm
largest spacing 1.197 nm
scalar reference: surface potential 0.958571 V
field-continuous reference: surface potential 1.015270 V
N=200 volume: phi_s 0.958547 V, error -24.451 uV, D_si/D_ox 0.99983
N=200 pointwise: phi_s 1.012116 V, D_si/D_ox 2.8110
N=200 pointwise minus field-continuous limit -3.1542 mV
N=800 volume: phi_s 0.958570 V, error -1.539 uV, D_si/D_ox 0.99999
N=800 pointwise: phi_s 1.014456 V, D_si/D_ox 2.9498
N=800 pointwise minus field-continuous limit -0.8141 mV
N=3200 volume: phi_s 0.958571 V, error -0.096 uV, D_si/D_ox 1.00000
N=3200 pointwise: phi_s 1.015065 V, D_si/D_ox 2.9872
N=3200 pointwise minus field-continuous limit -0.2052 mV
error ratio N=800 to 3200: volume 15.97, pointwise 3.97
volume D: oxide 0.37393, silicon 0.37392 uC/cm2
pointwise D: oxide 0.33491, silicon 1.00045 uC/cm2
field (reference): oxide 1.0829, silicon 0.3610 MV/cm
electron sheet: volume 1.2499e+12, pointwise 5.1503e+12 cm^-2
pointwise/volume electron sheet 4.121
largest profile error, first 50 nm 0.323 uV
sheet charge test: 5.0e+11 e/cm2, recovered jump 5.0000e+11 e/cm2
surface potential with sheet charge 0.969766 V
hat balance, silicon spacing 0.7 nm: oxide D 0.37392 uC/cm2
hat balance: mean silicon D 0.31959, charge -0.05433 uC/cm2
eps*curvature of true phi: h=0.1 nm 4.729e+20, h=0.01 nm 4.674e+21 e/cm3
true -rho at silicon surface 1.279e+19 e/cm3
conduction-band density of states 2.738e+19 cm^-3
surface electron density 1.269e+19 cm^-3
Fermi-Dirac: phi_s change 1.78 mV, electron change -0.67 %
confinement masses: 0.916 and 0.19 electron masses
lowest levels: twofold 70.0, fourfold 109.2 meV
mean electron depth: classical 1.246, quantum 3.099 nm
added equivalent oxide 0.618 nm
confinement Fermi shift 38.1 meV, electron change -13.3 %
at 373 K: electron change 24.0 %
ionized bulk acceptors 92.7 %, bulk level shift 1.95 meV
oxide field / rough breakdown field of 10 MV/cm: 0.108
tunnel barrier 3.1 eV, oxide mass 0.5: WKB exponent 60.2
rough gate leakage 2.6e-20 A/cm2
band bending / gap of 1.12 eV: 0.856
\end{verbatim}
